# Trap Imprint in a Ferroelectric Capacitor under Rapid Polarity Alternation: verification in Python

```python
"""
Imprint of a ferroelectric capacitor under rapid polarity alternation.

Result under test: interface traps with filling f, m = 2 f - 1, obey
    dm/dt = (+A - m)/tau  (polarization up),  (-A - m)/tau  (down).
With the up state held for a fraction 'duty' of each period, m settles
into a periodic state with
    cycle mean of m = A (2 duty - 1)                 for every period,
    ripple of m    <= 2 A duty (1-duty) period/tau,
    loop centre     = -(e N A / 2 C_i) (2 duty - 1)  if period and loop time << tau.
N: traps per area; C_i, C_f: capacitance per area of the interlayer and
of the ferroelectric.  Up means pointing toward the interlayer.
Internal units are SI; trap dynamics is tested with time in units of tau.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq

q = const.e
eps0 = const.epsilon_0

# ---------- example inputs: rough typical values or round choices ----------
d_f, d_i = 10e-9, 0.5e-9            # thicknesses, m
eps_f, eps_i = 30.0, 40.0           # relative permittivities
P_r = 0.20                          # remanent polarization, C/m^2
E_c = 1.0e8                         # coercive field, V/m
trap_density = 2.0e17               # 1/m^2
temperature = 85.0 + const.zero_Celsius
room = 25.0 + const.zero_Celsius
barrier_eV, attempt = 1.1, 1.0e13   # trap opening barrier and attempt rate
barrier_spread = 0.05               # standard deviation, eV
period, duty = 1.0, 0.75            # s, fraction of time up
pulse_V, pulse_s = 3.0, 1.0e-7      # write pulse
loop_s = 1.0e-3                     # duration of loop measurement
cell_side = 100e-9                  # m
breakdown_f = 4.0e8                 # rough film breakdown field, V/m

C_f, C_i = eps0 * eps_f / d_f, eps0 * eps_i / d_i
kT_V = const.k * temperature / q


def layer_fields(voltage, polarization, sheet):
    """Fields in film and interlayer from voltage sum and Gauss's law."""
    matrix = np.array([[d_f, d_i], [-eps0 * eps_f, eps0 * eps_i]])
    return np.linalg.solve(matrix, [voltage, polarization + sheet])


def tau_at(kelvin, barrier=barrier_eV):
    return math.exp(barrier * q / (const.k * kelvin)) / attempt


def ripple(duty_, ratio):
    """Peak-to-peak ripple for A = 1, ratio = period/tau."""
    a, b = duty_ * ratio, (1 - duty_) * ratio
    return 4 / (1 / math.tanh(a / 2) + 1 / math.tanh(b / 2))


def integrate(slope, duty_, span, cycles, steps, m):
    """Runge-Kutta through many cycles; data of the last cycle returned."""
    for _ in range(cycles):
        area, values = 0.0, []
        for sign, part in ((1, duty_ * span), (-1, (1 - duty_) * span)):
            h, track = part / steps, [m]
            for _ in range(steps):
                k1 = slope(m, sign)
                k2 = slope(m + h * k1 / 2, sign)
                k3 = slope(m + h * k2 / 2, sign)
                k4 = slope(m + h * k3, sign)
                m += h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
                track.append(m)
            area += simpson(np.array(track), dx=h)
            values += track
        values = np.array(values)
    return area / span, values.min(), values.max(), m


# ---------- test: mean, ripple and its bound, slow and fast cycles ----------
def equal_slope(m, sign):
    return sign - m


for duty_t in (0.2, 0.5, 0.75):
    for span, cycles, steps in ((5.0, 8, 200), (1.0, 35, 40), (0.02, 1600, 2)):
        mean, low, high, _ = integrate(equal_slope, duty_t, span,
                                       cycles, steps, 0.9)
        assert abs(mean - (2 * duty_t - 1)) < 1e-6
        assert abs((high - low) - ripple(duty_t, span)) < 1e-6
        assert high - low <= 2 * duty_t * (1 - duty_t) * span + 1e-9
        assert low <= 2 * duty_t - 1 <= high

# ---------- test: contraction toward the periodic orbit ----------
first = integrate(equal_slope, 0.75, 0.5, 6, 40, 1.0)[3]
second = integrate(equal_slope, 0.75, 0.5, 6, 40, -1.0)[3]
assert abs((first - second) / 2 - math.exp(-6 * 0.5)) < 1e-7


# ---------- test: unequal rates break the law ----------
def unequal_mean(duty_, k_up, k_down):
    up, down = duty_ * k_up, (1 - duty_) * k_down
    return (up - down) / (up + down)


def unequal_slope(m, sign):
    return (2.0 if sign > 0 else 1.0) * (sign - m)


for duty_t in (0.5, 0.75):
    mean = integrate(unequal_slope, duty_t, 0.02, 1200, 2, 0.0)[0]
    assert abs(mean - unequal_mean(duty_t, 2.0, 1.0)) < 1e-3
    assert abs(mean - (2 * duty_t - 1)) > 0.1

# ---------- test: stochastic opening of traps gives the rate equation ------
rng = np.random.default_rng(7)
n_traps, dt, u_test = 40000, 0.0025, 2.0
filled = np.zeros(n_traps, dtype=bool)
open_chance = 1 - math.exp(-dt)
recent = []
for step in range(3200):            # 20 steps per cycle, 160 cycles
    sign = 1 if step % 20 < 15 else -1
    opened = np.flatnonzero(rng.random(n_traps, dtype=np.float32)
                            < open_chance)
    weight_filled = math.exp(sign * u_test)      # empty state has weight 1
    chance = weight_filled / (1 + weight_filled)
    filled[opened] = rng.random(opened.size) < chance
    if step >= 3180:
        recent.append(2 * filled.mean() - 1)
mc_mean = float(np.mean(recent))
mc_law = math.tanh(u_test / 2) * 0.5
mc_error = math.sqrt((1 - mc_law**2) / n_traps)
assert abs(mc_mean - mc_law) < 4 * mc_error + 1e-3   # noise plus transient
groups = 2 * filled.reshape(400, 100).mean(axis=1) - 1
assert abs(groups.std() / math.sqrt((1 - mc_law**2) / 100) - 1) < 0.15

# ---------- level shift and trap filling of the example ----------
rest_f, rest_i = layer_fields(0.0, P_r, 0.0)
level_shift = P_r / (C_i + C_f)                  # V
assert abs(rest_i * d_i / level_shift - 1) < 1e-10
pulse_f, pulse_i = layer_fields(pulse_V, P_r, 0.0)
assert abs(pulse_i * d_i / ((P_r + C_f * pulse_V) / (C_i + C_f)) - 1) < 1e-10
u0 = level_shift / kT_V
amplitude = math.tanh(u0 / 2)


def filling_m(shift_V, degeneracy=1):
    """2f-1 from the sum over empty and filled trap states."""
    weight = degeneracy * math.exp(shift_V / kT_V)
    return (weight - 1) / (weight + 1)


for sign in (1, -1):
    assert abs(filling_m(sign * level_shift) - sign * amplitude) < 1e-12

# ---------- loop centre with frozen trap charge ----------
sheet_max = q * trap_density / 2


def switching_voltages(m):
    sheet = -sheet_max * m
    up = brentq(lambda v: layer_fields(v, -P_r, sheet)[0] - E_c, -10, 10)
    down = brentq(lambda v: layer_fields(v, P_r, sheet)[0] + E_c, -10, 10)
    return up, down


def imprint(duty_):
    return -sheet_max * amplitude * (2 * duty_ - 1) / C_i


for duty_t in (0.25, 0.5, 0.75, 1.0):
    v_up, v_down = switching_voltages(amplitude * (2 * duty_t - 1))
    assert abs((v_up + v_down) / 2 - imprint(duty_t)) < 1e-9
v_up, v_down = switching_voltages(amplitude * (2 * duty - 1))
assert imprint(duty) < 0 and abs(rest_f) < E_c

tau = tau_at(temperature)
ripple_m = amplitude * ripple(duty, period / tau)
law_m = amplitude * (2 * duty - 1)
assert period / tau < 0.01 and loop_s / tau < 1e-4


# ---------- neglected: trap charge acts back on level and rate ----------
def feedback_slope(density, leaning):
    """Leaning barrier: rate grows as cosh of half the scaled level shift."""
    def slope(m, sign):
        sheet = -q * density * m / 2
        u = (sign * P_r + sheet) / (C_i + C_f) / kT_V
        rate = math.cosh(u / 2) / math.cosh(u0 / 2) if leaning else 1.0
        return rate * (math.tanh(u / 2) - m)
    return slope


def feedback_m(density, leaning):
    slope = feedback_slope(density, leaning)
    return brentq(lambda m: duty * slope(m, 1) + (1 - duty) * slope(m, -1),
                  -1, 1)


fixed_m = feedback_m(trap_density, False)
lean_m = feedback_m(trap_density, True)
lean_dense_m = feedback_m(5 * trap_density, True)
for leaning, root in ((False, fixed_m), (True, lean_m)):
    mean = integrate(feedback_slope(trap_density, leaning), duty, 0.01,
                     2500, 2, 0.0)[0]
    assert abs(mean - root) < 1e-3               # finite-period difference


# ---------- neglected: misalignment, spin, spread of barriers ----------
def shifted_m(offset, degeneracy):
    return (duty * filling_m(level_shift + offset, degeneracy)
            + (1 - duty) * filling_m(-level_shift + offset, degeneracy))


offset_m, spin_m = shifted_m(0.1, 1), shifted_m(0.0, 2)


def spread_average(function):
    x = np.linspace(-7, 7, 2801)
    weight = np.exp(-x * x / 2) / math.sqrt(2 * math.pi)
    values = [function(tau_at(temperature, barrier_eV + barrier_spread * s))
              for s in x]
    return simpson(weight * np.array(values), x=x)


spread_ripple = amplitude * spread_average(lambda t: ripple(duty, period / t))
left_one = math.exp(-3600 / tau)
left_spread = spread_average(lambda t: math.exp(-3600 / t))


# ---------- neglected: tunnelling ----------
def tunnel_exponent(height_eV, field, width, mass):
    """Twice the integral of the decay constant under a tilted barrier."""
    end = min(width, height_eV / field) if field > 0 else width

    def decay(x):
        energy = max(height_eV - field * x, 0.0) * q
        return math.sqrt(2 * mass * const.m_e * energy) / const.hbar * 1e-9
    return 2 * quad(lambda s: decay(s * 1e-9), 0, end * 1e9)[0]


interlayer_time = math.exp(tunnel_exponent(1.0, 0.0, d_i, 1.0)) / attempt
film_ratio = {}
for mass in (0.2, 0.1):
    rate = attempt * math.exp(-tunnel_exponent(2.0, pulse_f, d_f, mass))
    film_ratio[mass] = rate * 2 * pulse_s / period * tau

cell_traps = trap_density * cell_side**2
cell_scatter = sheet_max / C_i * math.sqrt((1 - law_m**2) / cell_traps)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("film thickness", d_f * 1e9, "nm")
show("interlayer thickness", d_i * 1e9, "nm")
show("film relative permittivity", eps_f)
show("interlayer relative permittivity", eps_i)
show("remanent polarization", P_r * 100, "uC/cm2")
show("coercive field", E_c / 1e8, "MV/cm")
show("trap density", trap_density / 1e4, "1/cm2")
show("temperature", temperature, "K", ".2f")
show("thermal voltage", kT_V * 1e3, "mV")
show("opening barrier", barrier_eV, "eV")
show("attempt rate", attempt, "1/s")
show("period", period, "s")
show("duty fraction up", duty)
show("film capacitance", C_f * 100, "uF/cm2")
show("interlayer capacitance", C_i * 100, "uF/cm2")
show("trap level shift", level_shift, "eV")
show("scaled level shift u", u0)
show("target amplitude A", amplitude, "", ".6f")
show("relaxation time tau, 85 C", tau, "s")
show("relaxation time tau, 25 C", tau_at(room) / 86400, "days")
show("period/tau", period / tau)
show("steady m", law_m, "", ".5f")
show("ripple of m, peak to peak", ripple_m)
show("largest trap charge eN/2", sheet_max * 100, "uC/cm2")
for duty_t in (0.25, 0.5, 0.75, 1.0):
    show(f"imprint at duty {duty_t}", imprint(duty_t) * 1e3 + 0.0, "mV", ".3f")
show("imprint ripple, peak to peak", ripple_m * sheet_max / C_i * 1e3, "mV")
show("upward switching onset voltage", v_up, "V", ".5f")
show("downward switching onset voltage", v_down, "V", ".5f")
show("loop time/tau", loop_s / tau)
show("m at duty 0.5, rates 2:1, A=1", unequal_mean(0.5, 2, 1))
show("stochastic mean m (u=2)", mc_mean, "", ".4f")
show("law for that case", mc_law, "", ".4f")
show("m, feedback on target only", fixed_m, "", ".5f")
show("m, leaning barrier", lean_m)
show("m, leaning barrier, 5x traps", lean_dense_m)
show("m, level offset 0.1 eV, common tau", offset_m, "", ".5f")
show("m, spin degeneracy 2, common tau", spin_m, "", ".5f")
show("barrier spread (std dev)", barrier_spread, "eV")
show("ripple of m with spread", spread_ripple)
show("transient left at 1 h, one tau", left_one)
show("transient left at 1 h, spread", left_spread)
show("film field at rest", rest_f / 1e8, "MV/cm")
show("interlayer field at rest", rest_i / 1e8, "MV/cm")
show("write pulse height", pulse_V, "V")
show("write pulse length", pulse_s * 1e9, "ns")
show("film field in pulse, after switching", pulse_f / 1e8, "MV/cm")
show("interlayer field in pulse, after switching", pulse_i / 1e8, "MV/cm")
show("rough film breakdown field", breakdown_f / 1e8, "MV/cm")
show("interlayer tunnel time (1 eV, mass 1)", interlayer_time, "s")
for mass, ratio in film_ratio.items():
    show(f"film tunnel/trap rate, after switching (2 eV, mass {mass})", ratio)
show("traps in 100 nm square cell", cell_traps)
show("cell-to-cell imprint scatter", cell_scatter * 1e3, "mV")
print("ALL CHECKS PASSED")
```

Output:

```
film thickness: 10 nm
interlayer thickness: 0.5 nm
film relative permittivity: 30
interlayer relative permittivity: 40
remanent polarization: 20 uC/cm2
coercive field: 1 MV/cm
trap density: 2e+13 1/cm2
temperature: 358.15 K
thermal voltage: 30.86 mV
opening barrier: 1.1 eV
attempt rate: 1e+13 1/s
period: 1 s
duty fraction up: 0.75
film capacitance: 2.656 uF/cm2
interlayer capacitance: 70.83 uF/cm2
trap level shift: 0.2721 eV
scaled level shift u: 8.818
target amplitude A: 0.999704
relaxation time tau, 85 C: 301.2 s
relaxation time tau, 25 C: 4.543 days
period/tau: 0.00332
steady m: 0.49985
ripple of m, peak to peak: 0.001245
largest trap charge eN/2: 1.602 uC/cm2
imprint at duty 0.25: 11.306 mV
imprint at duty 0.5: 0.000 mV
imprint at duty 0.75: -11.306 mV
imprint at duty 1.0: -22.612 mV
imprint ripple, peak to peak: 0.02815 mV
upward switching onset voltage: 0.74384 V
downward switching onset voltage: -0.76645 V
loop time/tau: 3.32e-06
m at duty 0.5, rates 2:1, A=1: 0.3333
stochastic mean m (u=2): 0.3794
law for that case: 0.3808
m, feedback on target only: 0.49974
m, leaning barrier: 0.3897
m, leaning barrier, 5x traps: 0.1976
m, level offset 0.1 eV, common tau: 0.50187
m, spin degeneracy 2, common tau: 0.50004
barrier spread (std dev): 0.05 eV
ripple of m with spread: 0.00461
transient left at 1 h, one tau: 6.447e-06
transient left at 1 h, spread: 0.06138
film field at rest: -0.2721 MV/cm
interlayer field at rest: 5.443 MV/cm
write pulse height: 3 V
write pulse length: 100 ns
film field in pulse, after switching: 2.619 MV/cm
interlayer field in pulse, after switching: 7.612 MV/cm
rough film breakdown field: 4 MV/cm
interlayer tunnel time (1 eV, mass 1): 1.679e-11 s
film tunnel/trap rate, after switching (2 eV, mass 0.2): 2.846e-06
film tunnel/trap rate, after switching (2 eV, mass 0.1): 0.04468
traps in 100 nm square cell: 2000
cell-to-cell imprint scatter: 0.4381 mV
ALL CHECKS PASSED
```
